# Single-electron tunnelling rates and detailed balance from the golden rule: a numerical check

```python
"""Orthodox single-electron tunnelling: rate and detailed balance.

Result under test: an electron crossing a junction of resistance R has the rate
    Gamma = dE / (e^2 R (exp(dE/kT) - 1)),
dE = change of stored electrostatic energy minus work of the voltage sources,
and Gamma(forward)/Gamma(backward) = exp(-dE/kT) for each junction.
Symbols: n = excess electrons on the island, C = capacitances (lead 1, lead 2,
gate), V = electrode voltages, E_C = e^2/(2 C_sum), n_g = sum(C V)/e.
Device: normal-state aluminium island with aluminium-oxide junctions.
"""
import numpy as np
from scipy.special import expit
from scipy.constants import e, k, hbar, h, m_e, pi

MEV = 1e-3 * e


def thermal_factor(x):
    """x/(exp(x)-1), safe at zero and at large argument."""
    x = np.asarray(x, float)
    safe = np.where(np.abs(x) < 1e-9, 1e-9, np.minimum(x, 700.0))
    return safe / np.expm1(safe)


# ---------- device (rough typical values) ----------
T = 2.0
kT = k * T
C = np.array([35e-18, 25e-18, 5e-18])
R = np.array([200e3, 280e3])
C_sum = C.sum()
E_C = e**2 / (2 * C_sum)
gate_charge = 0.3


def voltages(bias, gate):
    """Electrons are driven from lead 1 to lead 2 for positive bias."""
    return np.array([-bias / 2, bias / 2, gate * e / C[2]])


def energy_change(n, lead, sign, V):
    """Closed form; sign=+1 electron enters the island, -1 leaves it."""
    n_g = C @ V / e
    return 2 * E_C * (0.5 + sign * (n - n_g)) + sign * e * V[lead]


def rate(dE, resistance):
    return kT / (e**2 * resistance) * thermal_factor(dE / kT)


# ---------- test: electrostatics from capacitor book-keeping ----------
def island_potential(n, V):
    return (-n * e + C @ V) / C_sum


def network_energy_change(n, lead, sign, V):
    before = C * (V - island_potential(n, V))
    after = C * (V - island_potential(n + sign, V))
    stored = np.sum((after**2 - before**2) / (2 * C))
    supplied = after - before
    supplied[lead] -= sign * e      # source replaces the tunnelled electron
    return stored - V @ supplied


V_test = np.array([-0.7e-3, 0.4e-3, 13e-3])
for n in range(-2, 3):
    for lead in (0, 1):
        for sign in (1, -1):
            direct = network_energy_change(n, lead, sign, V_test)
            assert abs(direct - energy_change(n, lead, sign, V_test)) < 1e-9 * E_C
        there = network_energy_change(n, lead, 1, V_test)
        back = network_energy_change(n + 1, lead, -1, V_test)
        assert abs(there + back) < 1e-9 * E_C
# energies built only from the potential before each event do not reverse
naive_there = -e * (island_potential(0, V_test) - V_test[0])
naive_back = e * (island_potential(1, V_test) - V_test[0])
naive_mismatch = naive_there + naive_back
assert abs(naive_mismatch + e**2 / C_sum) < 1e-9 * E_C

# ---------- test: golden rule against exact unitary dynamics (kT = hbar = 1) ----
levels_per_band, half_width = 400, 20.0
spacing = 2 * half_width / levels_per_band
band = (np.arange(levels_per_band) + 0.5) * spacing - half_width
density = 1 / spacing
coupling = np.sqrt(1e-5 / (2 * pi * density))


def dynamical_factor(delta):
    """Growth rate of transferred probability over 2 pi t^2 rho^2."""
    m = levels_per_band
    H = np.zeros((2 * m, 2 * m))
    H[:m, :m] = np.diag(band)
    H[m:, m:] = np.diag(band + delta)
    H[m:, :m] = coupling
    H[:m, m:] = coupling
    energies, states = np.linalg.eigh(H)
    moved = []
    for time in (10.0, 20.0):
        amplitude = (states[m:] * np.exp(-1j * energies * time)) @ states[:m].T
        moved.append(expit(band) @ np.abs(amplitude)**2 @ expit(-band))
    return (moved[1] - moved[0]) / 10.0 / (2 * pi * coupling**2 * density**2)


dynamics = {d: dynamical_factor(d) for d in (-2.0, 0.0, 2.0)}
for d, value in dynamics.items():
    # finite time, finite band and weak depletion leave errors below 0.5 percent
    assert abs(value / thermal_factor(d) - 1) < 5e-3
assert abs(dynamics[-2.0] - dynamics[2.0] - 2.0) < 1e-2      # Ohm's law

# ---------- test: Fermi integral, detailed balance, heat sharing ----------
x = np.linspace(-80, 80, 32001)
dx = x[1] - x[0]


def golden_integral(delta, weight=1.0, hot=1.0):
    """Forward and backward integrals; hot = island over lead temperature."""
    forward = np.sum(weight * expit(-x) * expit((x - delta) / hot)) * dx
    backward = np.sum(weight * expit(x) * expit(-(x - delta) / hot)) * dx
    return forward, backward


structured = 1 + 0.8 * np.tanh(x - 0.5)    # strongly energy-dependent junction
for d in (-4.0, -0.7, 0.0, 1.3, 5.0):
    forward, backward = golden_integral(d)
    assert abs(forward / thermal_factor(d) - 1) < 1e-8
    assert abs(forward / backward / np.exp(-d) - 1) < 1e-8
    f_s, b_s = golden_integral(d, structured)
    assert abs(f_s / b_s / np.exp(-d) - 1) < 1e-8
    assert abs(f_s / forward - 1) > 1e-2    # the rate itself does change
    occupied = expit(-x) * expit(x - d)
    heat_source = np.sum(-x * occupied) * dx
    heat_target = np.sum((x - d) * occupied) * dx
    assert abs(heat_source - heat_target) < 1e-8
    assert abs(heat_source + heat_target + d * forward) < 1e-8

# ---------- master equation ----------
charges = np.arange(-3, 5)


def solve_device(bias, gate):
    V = voltages(bias, gate)
    size = len(charges)
    rates = np.zeros((2, 2, size))         # lead, (enter, leave), n
    costs = np.zeros((2, 2, size))
    for lead in (0, 1):
        for j, sign in enumerate((1, -1)):
            costs[lead, j] = energy_change(charges, lead, sign, V)
            rates[lead, j] = rate(costs[lead, j], R[lead])
    rates[:, 0, -1] = 0
    rates[:, 1, 0] = 0
    enter, leave = rates[:, 0].sum(0), rates[:, 1].sum(0)
    M = np.diag(-(enter + leave)) + np.diag(enter[:-1], -1) + np.diag(leave[1:], 1)
    M = M / 1e9
    M[0] = 1.0
    p = np.linalg.solve(M, np.eye(size)[0])
    flow_in = p @ (rates[0, 0] - rates[0, 1])
    flow_out = p @ (rates[1, 1] - rates[1, 0])
    dissipated = -np.sum(p * rates * costs)
    return p, rates, costs, flow_in, flow_out, dissipated


i0, i1 = 3, 4                              # positions of n = 0 and n = 1
p_eq, rates_eq, costs_eq, *_ = solve_device(0.0, gate_charge)
gibbs = np.exp(-E_C * (charges - gate_charge)**2 / kT)
gibbs /= gibbs.sum()
assert np.allclose(p_eq, gibbs, rtol=1e-6, atol=1e-13)

bias = 1.0e-3
p_b, rates_b, costs_b, flow_in, flow_out, dissipated = solve_device(bias, gate_charge)
assert abs(flow_in / flow_out - 1) < 1e-8
current = e * flow_in
assert abs(dissipated / (current * bias) - 1) < 1e-7

# cycle ratio from quadrature rates and network energies
V_b = voltages(bias, gate_charge)
f1, b1 = golden_integral(network_energy_change(0, 0, 1, V_b) / kT)
f2, b2 = golden_integral(network_energy_change(0, 1, 1, V_b) / kT)
cycle_ratio = f1 * b2 / (b1 * f2)
assert abs(cycle_ratio / np.exp(e * bias / kT) - 1) < 1e-7
population_ratio = p_b[i1] / p_b[i0]
boltzmann_1 = np.exp(-costs_b[0, 0, i0] / kT)
boltzmann_2 = np.exp(-costs_b[1, 0, i0] / kT)
assert boltzmann_2 < population_ratio < boltzmann_1

# unequal temperatures break the balance
delta_eq = costs_eq[0, 0, i0] / kT
f_hot, b_hot = golden_integral(delta_eq, hot=1.1)
assert abs(f_hot / b_hot / np.exp(-delta_eq) - 1) > 1e-2


# ---------- neglected effects ----------
def level_shift(theta, gate):
    """Second-order shift of E(1)-E(0) over E_C and over the coupling strength.
    theta = kT/E_C; principal value taken by pairing points about the pole."""
    steps, cutoff = 200000, 10.0
    y = (np.arange(steps) + 0.5) * cutoff / steps

    def principal(cost):
        pairs = thermal_factor((cost - y) / theta) - thermal_factor((cost + y) / theta)
        return np.sum(theta * pairs / y) * cutoff / steps

    def state(n):
        return -principal(1 + 2 * (n - gate)) - principal(1 - 2 * (n - gate))
    return state(1) - state(0)


def cold_shift(gate):
    def state(n):
        costs = np.array([1 + 2 * (n - gate), 1 - 2 * (n - gate)])
        return -np.sum(costs * np.log(np.abs(costs)))
    return state(1) - state(0)


assert abs(level_shift(0.003, gate_charge) / cold_shift(gate_charge) - 1) < 1e-3
strength = np.sum(hbar / (2 * pi * e**2 * R))
shift = strength * level_shift(kT / E_C, gate_charge) * E_C
shift_factor = np.exp(-shift / kT)
broadening = hbar * rates_eq[:, 1, i1].sum() / kT

for v in (0.5, 3.0):                       # phase space of two electron-hole pairs
    double = np.sum(thermal_factor(-x) * thermal_factor(x - v)) * dx
    assert abs(double / (v * (v**2 + 4 * pi**2) / (6 * (1 - np.exp(-v)))) - 1) < 1e-7
small_bias = 1e-5
G_seq = e * solve_device(small_bias, 0.0)[3] / small_bias
G_cot = hbar / (12 * pi * e**2 * R[0] * R[1]) * (2 / E_C)**2 * (2 * pi * kT)**2

island_volume = 500e-9 * 60e-9 * 30e-9
phonon_constant = 0.2e9                    # W m^-3 K^-5, rough for aluminium
island_heat = dissipated / 2
T_hot = (T**5 + island_heat / (phonon_constant * island_volume))**0.2
lattice_constant = 0.405e-9                # fcc aluminium, rough
electron_density = 3 * 4 / lattice_constant**3
fermi_energy = hbar**2 * (3 * pi**2 * electron_density)**(2 / 3) / (2 * m_e)
level_spacing = 2 / (1.5 * electron_density / fermi_energy * island_volume)
barrier, width = 2.0 * e, 1.5e-9           # example oxide barrier; these junctions need a thinner or lower one
barrier_slope = width * np.sqrt(2 * m_e / barrier) / hbar * MEV
T_c = 1.2                                  # K, rough for aluminium

# ---------- output ----------
print("INPUTS (rough typical)")
print(f"C1, C2, Cg = {C[0]*1e18:.0f}, {C[1]*1e18:.0f}, {C[2]*1e18:.0f} aF")
print(f"R1, R2 = {R[0]/1e3:.0f}, {R[1]/1e3:.0f} kOhm; h/e^2 = {h/e**2/1e3:.2f} kOhm")
print(f"T = {T:.1f} K; kT = {kT/MEV:.4f} meV")
print(f"gate charge Cg Vg/e = {gate_charge:.2f}; Vg = {V_b[2]*1e3:.3f} mV")
print(f"C_sum = {C_sum*1e18:.0f} aF; E_C = {E_C/MEV:.4f} meV = {E_C/k:.2f} K")
print("CHECKS")
for d, value in dynamics.items():
    print(f"dE/kT = {d:+.0f}: dynamics {value:.4f}, formula {float(thermal_factor(d)):.4f}")
print(f"sum of naive there+back energies = {naive_mismatch/MEV:.4f} meV")
print("ZERO BIAS, n = 0 <-> 1")
print(f"dE(0->1) = {costs_eq[0,0,i0]/MEV:.4f} meV; dE/kT = {delta_eq:.4f}")
for lead in (0, 1):
    up, down = rates_eq[lead, 0, i0], rates_eq[lead, 1, i1]
    print(f"junction {lead+1}: in {up:.4e} /s, out {down:.4e} /s, ratio {up/down:.5f}")
print(f"exp(-dE/kT) = {np.exp(-delta_eq):.5f}")
print(f"p0 = {p_eq[i0]:.5f}; p1 = {p_eq[i1]:.5f}; p1/p0 = {p_eq[i1]/p_eq[i0]:.5f}")
print(f"in/out ratio, island 10% hotter = {f_hot/b_hot:.5f}")
print(f"BIAS V = {bias*1e3:.1f} mV")
print(f"total n_g with bias = {C @ V_b / e:.4f}")
for lead in (0, 1):
    up, down = rates_b[lead, 0, i0], rates_b[lead, 1, i1]
    print(f"junction {lead+1}: dE(0->1) = {costs_b[lead,0,i0]/MEV:.4f} meV")
    print(f"  in {up:.4e} /s, out {down:.4e} /s, ratio {up/down:.5f}")
print(f"cycle ratio = {cycle_ratio:.2f}; exp(eV/kT) = {np.exp(e*bias/kT):.2f}")
print(f"p0 = {p_b[i0]:.5f}; p1 = {p_b[i1]:.5f}; p1/p0 = {population_ratio:.5f}")
print(f"current = {current*1e9:.4f} nA; V/(R1+R2) = {bias/R.sum()*1e9:.4f} nA")
print(f"dissipated power = {dissipated*1e12:.4f} pW; island half = {island_heat*1e12:.4f} pW")
print("NEGLECTED EFFECTS (estimates)")
print(f"second-order shift of dE(0->1) = {shift/MEV:.5f} meV")
print(f"  factor on p1/p0 from the shift alone = {shift_factor:.4f}")
print(f"hbar*(escape rate of n=1)/kT, zero bias = {broadening:.4f}")
print(f"blockade centre: sequential G = {G_seq*1e9:.3f} nS")
print(f"  cotunnelling G = {G_cot*1e9:.3f} nS; ratio = {G_cot/G_seq:.3f}")
print(f"  2 pi kT/E_C = {2*pi*kT/E_C:.3f}")
print(f"island volume = {island_volume*1e27:.2e} nm^3 (500 x 60 x 30 nm)")
print(f"phonon constant = {phonon_constant:.1e} W/(m^3 K^5) (rough)")
print(f"heated island T at bias = {T_hot:.4f} K")
print(f"Al lattice constant = {lattice_constant*1e9:.3f} nm (rough)")
print(f"level spacing per spin = {level_spacing/e*1e6:.4f} microeV")
print(f"barrier {barrier/e:.1f} eV, {width*1e9:.1f} nm (example, too opaque for these junctions)")
print(f"  transmission change per meV = {barrier_slope*100:.3f} %")
print(f"T/Tc = {T/T_c:.2f} with Tc about {T_c:.1f} K (rough)")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough typical)
C1, C2, Cg = 35, 25, 5 aF
R1, R2 = 200, 280 kOhm; h/e^2 = 25.81 kOhm
T = 2.0 K; kT = 0.1723 meV
gate charge Cg Vg/e = 0.30; Vg = 9.613 mV
C_sum = 65 aF; E_C = 1.2324 meV = 14.30 K
CHECKS
dE/kT = -2: dynamics 2.3123, formula 2.3130
dE/kT = +0: dynamics 0.9997, formula 1.0000
dE/kT = +2: dynamics 0.3129, formula 0.3130
sum of naive there+back energies = -2.4649 meV
ZERO BIAS, n = 0 <-> 1
dE(0->1) = 0.4930 meV; dE/kT = 2.8604
junction 1: in 9.3420e+08 /s, out 1.6319e+10 /s, ratio 0.05725
junction 2: in 6.6729e+08 /s, out 1.1656e+10 /s, ratio 0.05725
exp(-dE/kT) = 0.05725
p0 = 0.94584; p1 = 0.05415; p1/p0 = 0.05725
in/out ratio, island 10% hotter = 0.06580
BIAS V = 1.0 mV
total n_g with bias = 0.2688
junction 1: dE(0->1) = 0.0699 meV
  in 4.3613e+09 /s, out 6.5428e+09 /s, ratio 0.66659
junction 2: dE(0->1) = 1.0699 meV
  in 4.8119e+07 /s, out 2.3897e+10 /s, ratio 0.00201
cycle ratio = 331.05; exp(eV/kT) = 331.05
p0 = 0.87340; p1 = 0.12652; p1/p0 = 0.14486
current = 0.4786 nA; V/(R1+R2) = 2.0833 nA
dissipated power = 0.4786 pW; island half = 0.2393 pW
NEGLECTED EFFECTS (estimates)
second-order shift of dE(0->1) = -0.01195 meV
  factor on p1/p0 from the shift alone = 1.0718
hbar*(escape rate of n=1)/kT, zero bias = 0.1068
blockade centre: sequential G = 23.348 nS
  cotunnelling G = 6.009 nS; ratio = 0.257
  2 pi kT/E_C = 0.879
island volume = 9.00e+05 nm^3 (500 x 60 x 30 nm)
phonon constant = 2.0e+08 W/(m^3 K^5) (rough)
heated island T at bias = 2.0163 K
Al lattice constant = 0.405 nm (rough)
level spacing per spin = 0.0956 microeV
barrier 2.0 eV, 1.5 nm (example, too opaque for these junctions)
  transmission change per meV = 0.543 %
T/Tc = 1.67 with Tc about 1.2 K (rough)
done: every assertion held
```
